# Burt–Foreman operator ordering and interface conditions for valence envelopes

Zinc-blende layers are stacked along $z$. The valence states at the zone centre, without spin, are three functions $X,Y,Z$ that transform like the coordinates. In bulk the $\mathbf k\cdot\mathbf p$ Hamiltonian couples $X$ to $Y$ by $Nk_xk_y$. When $N$ depends on $z$ and $k_z=-i\partial_z$, the product $Nk_xk_z$ no longer fixes the operator, because $N$ and $k_z$ do not commute. The problem is to find the order from the underlying equation.

Hartree units ($\hbar=m_0=e=1$) are used in the derivation. Energies are electron energies, so holes lie below the band edge. A prime on a function of $z$ is a derivative.

## (a) Which order follows from eliminating the remote bands?

**Question.** Write the wave function as $\psi=\sum_nF_n(\mathbf r)u_n(\mathbf r)$, with the same periodic functions $u_n$ in every layer. Eliminate all bands except $X,Y,Z$.

**Solution.** With $\mathbf p=-i\nabla$ acting on lattice functions and $\mathbf k=-i\nabla$ on envelopes,
$$\tfrac12p^2(F_mu_m)=u_m\tfrac12k^2F_m+(\mathbf kF_m)\cdot(\mathbf pu_m)+F_m\tfrac12p^2u_m .$$
Multiply by $u_n^*$ and average over a cell, treating the envelopes as constant within it:
$$\tfrac12k^2F_n+\sum_m\mathbf p_{nm}\cdot\mathbf kF_m+\sum_mH_{nm}(z)F_m=EF_n .$$
Because the $u_n$ are common to all layers, $\mathbf p_{nm}$ does not depend on position; the layers enter through $H_{nm}(z)$. I keep its diagonal part, the band edges $E_n(z)$. The part dropped mixes bands at the interfaces, and also inside any layer whose own zone-centre functions differ from the $u_n$. Strain is also left out.

For a remote band $r$, with kinetic energy and remote–remote coupling small beside $E-E_r$,
$$F_r\approx\frac{1}{E-E_r(z)}\sum_j\mathbf p_{rj}\cdot\mathbf kF_j .$$
Time reversal and tetrahedral symmetry make $\mathbf p_{ij}$ vanish inside the triplet, so the valence equation contains remote envelopes only through $\sum_r\mathbf p_{ir}\cdot\mathbf kF_r$. Substitution gives
$$H_{ij}=\big[E_v(z)+\tfrac12k^2\big]\delta_{ij}+\sum_{ab}k_a\Big[\sum_r\frac{p^a_{ir}\,p^b_{rj}}{E-E_r(z)}\Big]k_b .\qquad(1)$$
The $z$-dependent factor stands between the two wave-vector operators. The left one carries the momentum component that leaves $i$, the right one the component that arrives at $j$. Setting $E$ to the local valence edge in the denominators makes the brackets constant within each layer. I then replace them by the bulk parameters of that layer, which is an approximation when the zone-centre functions differ between layers.

## (b) How do the remote states divide $N$?

**Question.** Find the coefficients in (1) from the symmetry of the remote states.

**Solution.** Equation (1) has the form
$$H_{ii}=E_v+k_iLk_i+\sum_{a\ne i}k_aMk_a,\qquad H_{ij}=k_iN_+k_j+k_jN_-k_i\quad(i\neq j).$$
For $XY$, $N_+$ collects $p^x_{Xr}p^y_{rY}$ and $N_-$ collects $p^y_{Xr}p^x_{rY}$. Neglect spin–orbit coupling in the remote states, and take the classes in turn.

- $A_1$ (s-like): $p^a_{iS}=P\delta_{ai}$. It adds $F=\sum|P|^2/(E_v-E_r)$ to both $L$ and $N_+$.
- $E$ (doublets): $X,Y,Z$ couple through $p_x,p_y,p_z$ to three equal vectors at $120^\circ$ in the doublet plane. If their squared length gives $2G$ in $L$, their mutual products give $-G$ in $N_+$.
- $T_2$: $p^a_{i,l}=Q|\epsilon_{ail}|$. It adds $H_1$ to $M$ and $H_1$ to $N_-$.
- $T_1$: $p^a_{i,l}=Q'\epsilon_{ail}$. It adds $H_2$ to $M$, but $-H_2$ to $N_-$, since $\epsilon_{yxz}=-\epsilon_{xyz}$.

With the free-electron term,
$$L=\tfrac12+F+2G,\quad M=\tfrac12+H_1+H_2,\quad N_+=F-G,\quad N_-=H_1-H_2 .\qquad(2)$$
The two parts of $N$ come from different intermediate states, and nothing makes them equal. In a model zinc-blende crystal with a local pseudopotential and 113 plane waves, the sums give $F=-6.855$, $G=-0.415$, $H_1=-1.725$, $H_2=-0.013$. Hence $N_+=-6.440$ and $N_-=-1.712$.

## (c) Which bulk parameter fixes the division?

**Question.** Express $L,M,N$ by the Luttinger parameters. Then use a magnetic field to find $N_+-N_-$.

**Solution.** Take $\mathbf k\parallel z$. The heavy hole ($J_z=\pm\frac32$) contains $X$ and $Y$, so $M=-\frac12(\gamma_1-2\gamma_2)$. The light hole is two thirds $Z$, so $\frac13(2L+M)=-\frac12(\gamma_1+2\gamma_2)$, which gives $L=-\frac12(\gamma_1+4\gamma_2)$.

For $N$, use $(L_a)_{ij}=-i\epsilon_{aij}$ and $\{A,B\}=\frac12(AB+BA)$. Then $|a\rangle\langle b|+|b\rangle\langle a|=-2\{L_a,L_b\}$ for $a\ne b$, and projection on $J=\frac32$ gives $\{L_a,L_b\}\to\frac13\{J_a,J_b\}$. The coupling becomes $-\frac23N\sum_{a<b}k_ak_b\{J_a,J_b\}$. The Luttinger Hamiltonian has $+2\gamma_3$ in this place, so
$$N=N_++N_-=-3\gamma_3 .$$

In a uniform layer with a field, $\mathbf k=-i\nabla+\mathbf A$ and $[k_x,k_y]=-iB_z$. Therefore
$$H_{XY}=\tfrac N2(k_xk_y+k_yk_x)+\tfrac12(N_+-N_-)(-iB_z).$$
Since $(L_z)_{XY}=-i$, the last term is $\frac12(N_+-N_-)B_zL_z$; the other components follow by rotation. Add the free spin term $\mathbf S\cdot\mathbf B$ and project with $\mathbf L\to\frac23\mathbf J$, $\mathbf S\to\frac13\mathbf J$:
$$H_B=\tfrac13(N_+-N_-+1)\,\mathbf J\cdot\mathbf B .$$
The parameter $\kappa$ is defined by $H_B=-\kappa\,\mathbf J\cdot\mathbf B$. Thus
$$N_+-N_-=-(1+3\kappa),\qquad N_\pm=\tfrac12\big[-3\gamma_3\mp(1+3\kappa)\big].\qquad(3)$$

An isolated $p$ shell tests the signs. In an oscillator of unit frequency, $N_+$ comes from the ground state: $\frac12/(+1)=\frac12$. $N_-$ comes from the state excited once along $x$ and once along $y$: $\frac12/(-1)=-\frac12$. Then $N=0$, as a flat band requires, and $\kappa=-\frac23$. With $\mu_B=\frac12$ the $g$ factor is $-2\kappa=\frac43$, the Landé value for $P_{3/2}$.

If $\kappa$ is unknown and $H_2$ is negligible, (2) gives $N_-=M-\frac12$. Inserting (3),
$$-3\gamma_3+1+3\kappa=-\gamma_1+2\gamma_2-1\;\Rightarrow\;\kappa=\gamma_3+\tfrac23\gamma_2-\tfrac13\gamma_1-\tfrac23 .\qquad(4)$$
For the crystal of part (b) this gives 1.225, against 1.243 from its actual $N_+-N_-$.

## (d) What is continuous at an interface?

**Question.** Find the interface conditions and compare them with those of the symmetrized operator $\frac12(k_iNk_j+k_jNk_i)$.

**Solution.** The envelopes are continuous. Integrate each row of $HF=EF$ across the interface. Only terms with $k_z$ on the far left can leave a jump; the others are bounded. From $H_{XZ}=k_xN_+k_z+k_zN_-k_x$ and $H_{ZX}=k_zN_+k_x+k_xN_-k_z$, the continuous quantities are
$$\begin{aligned}&Mk_zF_X+N_-k_xF_Z,\qquad Mk_zF_Y+N_-k_yF_Z,\\&Lk_zF_Z+N_+(k_xF_X+k_yF_Y).\end{aligned}\qquad(5)$$
Symmetrization puts $N/2$ in all three places. Both choices are Hermitian and have the same bulk bands, so neither property can decide between them.

Let $D=N_+-N_-$. Using $[f,k_z]=if'$, the difference of the two operators is
$$(H_{BF}-H_{sym})_{XZ}=k_x\tfrac D2k_z-k_z\tfrac D2k_x=\tfrac i2k_xD' .$$
Similarly the $YZ$ element is $\frac i2k_yD'$, and the $XY$ element vanishes because $k_x$ and $k_y$ commute with $D(z)$. Since $(L_y)_{XZ}=i$, $(L_x)_{YZ}=-i$ and $D'=-3\kappa'$,
$$H_{BF}-H_{sym}=-\tfrac32\kappa'(k_xL_y-k_yL_x)\;\to\;-\kappa'(z)(k_xJ_y-k_yJ_x)\qquad(6)$$
for $J=\frac32$. At an abrupt interface this is a delta function whose strength is the jump of $\kappa$. It vanishes at zero in-plane wave vector, and also when $\kappa$ is the same in all layers. Symmetrization amounts to giving every layer one common $\kappa$.

A model with explicit remote bands decides between the orderings without using (3). It keeps $X$, $Z$, one $A_1$ state, one $T_2$ state and an $E$ doublet in a smooth well 80 bohr wide and 0.02 Hartree deep, with $k_x=0.05$ bohr$^{-1}$. The remote gaps and squared couplings are scaled up together, which holds the effective parameters fixed. The largest error among the top four levels falls from $1.74\times10^{-6}$ to $4.4\times10^{-7}$ Hartree for the order in (1) when the gaps grow fourfold. For the symmetrized order it stays at $9.4\times10^{-4}$ Hartree, about 5% of the well depth.

## (e) How does the ordering change the in-plane mass?

**Question.** Treat a symmetric well in the $J=\frac32$ model. Find the mass of the highest heavy-hole subband for small $k_x$.

**Solution.** At $k_x=0$ heavy and light holes separate, with real envelopes $h$ and $l_n$. Between $J_z=\frac32$ and $\frac12$ the element of $\{J_x,J_z\}$ is $\frac{\sqrt3}2$ and that of $J_y$ is $-\frac{i\sqrt3}2$. The $\gamma_3$ term therefore gives $\frac{\sqrt3}2k_x(\gamma_3k_z+k_z\gamma_3)$. Equation (6) gives $\frac{\sqrt3}2k_x\,i\kappa'=\frac{\sqrt3}2k_x(\kappa k_z-k_z\kappa)$. Their sum is
$$\tfrac{\sqrt3}2k_x\big[(\gamma_3+\kappa)k_z+k_z(\gamma_3-\kappa)\big].$$
Its matrix element, after one integration by parts, is $-i\frac{\sqrt3}2k_xI_n$ with
$$I_n=\int\big[(\gamma_3+\kappa)hl_n'-(\gamma_3-\kappa)h'l_n\big]dz .$$
The diagonal in-plane term is $\frac12(L+M)k_x^2=-\frac12(\gamma_1+\gamma_2)k_x^2$. Second-order perturbation theory adds $\frac34k_x^2\sum_nI_n^2/(E_{HH}-E_{LHn})$. Setting the total shift equal to $-k_x^2/2m_\parallel$,
$$\frac1{m_\parallel}=\langle\gamma_1+\gamma_2\rangle-\frac32\sum_n\frac{I_n^2}{E_{HH}-E_{LHn}} .\qquad(7)$$
In eV and nm the sum is multiplied by $\hbar^2/m_0$, and the left side is $m_0/m_\parallel$.

Since $h$ is even, odd $l_n$ contribute. For a well of width $w$, with $\Delta\kappa$ and $\Delta\gamma_3$ the well values minus the barrier values,
$$I_n=-2\int\gamma_3h'l_n\,dz+2(\Delta\gamma_3+\Delta\kappa)\,h(\tfrac w2)\,l_n(\tfrac w2).$$
The ordering acts through the amplitudes at the interfaces, so its effect on the coupling of two given levels vanishes as the barrier becomes impenetrable. For the odd light-hole state nearest the band edge, choose $h>0$ and $l>0$ at $z>0$. There $h'<0$, so the integral term is positive. With $\Delta\gamma_3\ge0$, as in the well below, a positive $\Delta\kappa$ then increases $I_n$ and strengthens the repulsion. The contribution of this state makes the heavy hole heavier in the plane.

## (f) How large is the effect in a quantum well?

**Question.** Take a 6 nm well with valence offset 350 meV. The well has $(\gamma_1,\gamma_2,\gamma_3)=(11,4,5)$ and gap 0.8 eV; the barrier has $(6,2,2.7)$ and gap 1.4 eV. Evaluate both orderings.

**Solution.** Equation (4) gives $\kappa=5+2.667-3.667-0.667=3.333$ in the well and 1.367 in the barrier. From (3),
$$N_\pm^{well}=\tfrac12(-15\mp11)=-13,\,-2;\qquad N_\pm^{bar}=\tfrac12(-8.1\mp5.1)=-6.6,\,-1.5 .$$
Symmetrization would use $-7.5$ and $-4.05$ in both places.

The first heavy-hole edge lies at $-20.6$ meV for either ordering. The average in (7) is 14.92. The repulsion sum removes 6.54 with the derived order and 5.71 with symmetrization:
$$\frac{m_0}{m_\parallel}=8.39\;(m_\parallel=0.119\,m_0),\qquad\frac{m_0}{m_\parallel}=9.22\;(m_\parallel=0.109\,m_0).$$
Symmetrization thus overestimates the inverse mass by 10% of the ordered value. Diagonalizing the full four-band problem at small $k_x$ gives the same two inverse masses to the digits shown.

At larger $k_x$ the parabola fails and the difference changes sign. At 0.2 nm$^{-1}$ the ordered level is $-31.3$ meV and the symmetrized one $-31.7$ meV. At 0.4 nm$^{-1}$ they are $-42.3$ and $-38.1$ meV. As a test of the interface conditions, bulk solutions were joined at 0.3 nm$^{-1}$ by continuity of the envelopes and the fluxes. This gives $-38.451$ meV (ordered) and $-36.616$ meV (symmetrized), against $-38.453$ and $-36.618$ meV from finite-element diagonalization.

The parameters lie in the rough range of III–V wells for near-infrared lasers and detectors, but describe no particular material. Including a split-off band 0.3 eV below the edge changes the ordered inverse mass from 8.39 to 7.99. Letting the s-like denominators follow the energy, with all of $F$ assigned to the lowest conduction band, changes it to 8.78. Each correction is about half the ordering effect; with the split-off band included, the two orderings still differ, at 7.99 and 8.88. Interface mixing of an assumed strength (dimensionless 0.5 over a length 0.6 nm) moves the subband edge by 0.3 meV. Away from $k_x=0$ it also splits the heavy-hole pair in proportion to $k_x$, and at small $k_x$ this splitting exceeds the difference between the two orderings. The masses above therefore apply only when such mixing is negligible. At 0.3 nm$^{-1}$ the level along [110] is 4.0 meV above that along [100], so one isotropic mass is inadequate there. At 300 K, $k_BT=25.9$ meV exceeds the 17.9 meV drop from the edge to this level along [100], so thermal holes sample the non-parabolic region. Strain has been left out. Compressive strain that moves the light holes away enlarges the denominators in (7) and lightens the heavy hole; that change is not sized here.

## (g) Does either ordering exclude spurious interface states?

**Question.** Examine the quadratic form of the kinetic operator, then the well at large $k_x$.

**Solution.** Regard the nine products $k_aF_i$ as independent amplitudes. The set $k_xF_X,k_yF_Y,k_zF_Z$ has diagonal $L$ and coupling $N_+$, with eigenvalues $L+2N_+$ and $L-N_+$ (twice). Each pair such as $k_yF_X,k_xF_Y$ has eigenvalues $M\pm N_-$. If all were negative, no state could lie above the highest band edge.

By (2), $M-N_-=\frac12+2H_2$. With $H_2=0$ the derived ordering leaves $+0.5$ in both layers. Symmetrization gives $M-N/2=+6.0$ in the well and $+3.05$ in the barrier. In this $X,Y,Z$ form neither order gives the guarantee, though the violation is much smaller for the derived one. A positive eigenvalue does not by itself prove that such states exist: adding one constant to $N_+$ and subtracting it from $N_-$ in every layer changes the form but not the operator. The $J=\frac32$ model has its own projected form, so the well is examined directly.

At $k_x=2$ nm$^{-1}$ the highest bulk state of the well material is at $-367.8$ meV, and all barrier bulk states lie below $-350$ meV. The symmetrized well has a level at $-297.1$ meV. It is evanescent in both materials and hence bound to the interfaces. With the derived order the highest level is $-385.8$ meV, below the bulk maximum, so no such state appears above the bulk states at this wave vector. This shows what the ordering does in this well; it does not prove that interface states are absent for other parameters. Such large wave vectors also strain the assumption of slow envelopes. The remaining computed values are in the numerical output below.

## Numbers as computed

```
Plane-wave crystal, coefficients in Hartree units
  F, G, H1, H2: -6.855, -0.415, -1.725, -0.013
  L, M, N+, N-: -7.185, -1.238, -6.440, -1.712
  gamma1, gamma2, gamma3: 6.441, 1.982, 2.717
  kappa from N+ - N-: 1.243; with H2 = 0: 1.225
Oscillator p shell: kappa -0.6667, Lande factor 1.3333
Explicit remote bands, largest error of top 4 levels (Hartree)
  remote gaps x400:  ordered 1.74e-06, symmetrized 9.45e-04
  remote gaps x1600: ordered 4.36e-07, symmetrized 9.43e-04
Well width 6.0 nm, valence offset 350 meV
Gaps: well 0.8 eV, barrier 1.4 eV; split-off 0.3 eV
hbar^2/m0 = 0.076200 eV nm^2
Well gamma1, gamma2, gamma3, kappa: 11.000, 4.000, 5.000, 3.333
  L, M, N+, N- (Hartree units): -13.500, -1.500, -13.000, -2.000
  N/2: -7.500; s-like part F: -13.333
  momentum energy -2 F gap: 21.33 eV
  form M+N-, M-N-, L-N+, L+2N+: -3.500, 0.500, -0.500, -39.500
  same, symmetrized: -9.000, 6.000, -6.000, -28.500
Barrier gamma1, gamma2, gamma3, kappa: 6.000, 2.000, 2.700, 1.367
  L, M, N+, N- (Hartree units): -7.000, -1.000, -6.600, -1.500
  N/2: -4.050; s-like part F: -6.900
  momentum energy -2 F gap: 19.32 eV
  form M+N-, M-N-, L-N+, L+2N+: -2.500, 0.500, -0.400, -20.200
  same, symmetrized: -5.050, 3.050, -2.950, -15.100
HH1, HH2 edges: -20.60, -82.27 meV
LH1 edge: -73.22 meV
Mean gamma1+gamma2 in HH1: 14.922
HH1 m0/m in plane, ordered: 8.385 (perturbation 8.385)
HH1 m0/m in plane, symmetrized: 9.216 (perturbation 9.216)
HH1 mass, ordered 0.1193 m0, symmetrized 0.1085 m0
Top subband energy (meV): k along [100] (1/nm), ordered, symmetrized
  0.1  -23.675  -23.948
  0.2  -31.304  -31.664
  0.3  -38.453  -36.618
  0.4  -42.281  -38.069
Flux matching at 0.3 1/nm: -38.451, -36.616 meV
Top level at 2.0 1/nm: ordered -385.8, symmetrized -297.1 meV
  bulk well maximum at the same k: -367.8 meV
Neglected effects
  with split-off band, m0/m: ordered 7.991, symmetrized 8.884
  energy-dependent s-like part, m0/m ordered: 8.777
  interface mixing t=0.5, a=0.6 nm: HH1 shift 0.335 meV
  [110] minus [100] energy at 0.3 1/nm: 4.023 meV
  kT at 300 K: 25.85 meV; HH1-HH2 spacing: 61.67 meV
```
